# Oxide Area and Maximum Operating Voltage at Fixed Breakdown Lifetime, part 2

The problem is how the highest permissible gate voltage $V_{\max}$ of a thin gate oxide depends on its area $A$, when the required lifetime $t$ and the permitted failure fraction $F$ are fixed. The gate voltage $V$ is constant and positive, and failure means the first breakdown anywhere in the oxide. Temperature, thickness and detection criterion are the same in test and use unless stated otherwise. Units are V, s and cm².

The cumulative hazard is $H=-\ln(1-F)$, and its permitted value is $h=-\ln(1-F)$ at the permitted $F$. The reference (test) area $A_0$ has the 63.2 % lifetime $\eta(V)$, equal to $\eta_0$ at the stress voltage $V_0$. With Weibull slope $\beta$,

$$
H(A,t)=\frac{A}{A_0}\left(\frac{t}{\eta}\right)^\beta ,
\qquad
n=-\frac{d\ln\eta}{d\ln V}.
$$

$V_{\max}$ is the voltage at which $H=h$. For constant $n$ and $\beta$,

$$
H=\frac{A}{A_0}\left(\frac{t}{\eta_0}\right)^\beta
\left(\frac{V}{V_0}\right)^{n\beta},
\qquad
V_{\max}=V_0\left(\frac{\eta_0}{t}\right)^{1/n}
\left(\frac{hA_0}{A}\right)^{1/(n\beta)} ,
$$

so that $V_{\max}\propto A^{-1/(n\beta)}$.

In the cell model, the oxide has $N=A/a^2$ columns of $m$ cubic cells of side $a$. A cell is defective by time $t$ with probability $\lambda=1-e^{-u}$, where $u=(t/\tau)^\alpha$, $\tau\propto V^{-n}$ is the damage time and $\alpha$ sets the growth of damage. A column fails when all its cells are defective, so

$$
1-F=(1-\lambda^m)^N .
$$

For $u\ll1$ this gives the Weibull form with $\beta=m\alpha$.

The example is a 2 nm SiO₂ oxide at 398 K, with $\beta=1.4$, $n=44$, $V_0=3.0$ V, $\eta_0=1000$ s, $A_0=10^{-4}$ cm², product (chip) area $A=0.1$ cm², $F=10^{-4}$ and $t=3.156\times10^8$ s (ten years). It gives $V_{\max}=1.937$ V for the test area and 1.732 V for the product. The area exponent is $-0.01623$, a factor 0.963 in voltage per decade of area. Run at 1.937 V, the product would have a failure fraction of 0.095 after ten years and would reach the permitted $F$ after 0.072 years, 139 times too early.

### 10. A spread between chips that leaves the exponent unchanged

Chips may differ in mean oxide thickness. Let the lifetime $\eta$ of a particular chip be multiplied by a random factor $r$, common to its whole oxide. For given $r$, the hazard is $qr^{-\beta}$, where

$$
q=\frac{A}{A_0}\left(\frac{t}{\eta_0}\right)^\beta
\left(\frac{V}{V_0}\right)^{n\beta}.
$$

The failure fraction of the whole population is the average over $r$:

$$
F=G(q),\qquad
G(q)=\left\langle1-e^{-qr^{-\beta}}\right\rangle .
$$

This is no longer a Weibull distribution in general. But if the distribution of $r$ depends on neither area nor voltage, $G$ is one fixed, increasing function. A fixed $F$ then means a fixed $q$. At fixed $t$, the product $AV^{n\beta}$ must be constant, and $V_{\max}\propto A^{-1/(n\beta)}$ follows as before. A spread that acts on $\eta$ only, with the same $\beta$ and $n$ for all chips, changes the prefactor alone.

To find that change, take $r=e^{sz}$, with $z$ a normal variable of zero mean and unit variance. Then $\eta_0$ belongs to the median chip and is held fixed. For sufficiently small $q$, the exponential in $G$ can be expanded to first order:

$$
F\approx q\left\langle e^{-\beta sz}\right\rangle .
$$

The average is found by completing the square in the Gaussian integral:

$$
\left\langle e^{-\beta sz}\right\rangle
=\int_{-\infty}^{\infty}\frac{dz}{\sqrt{2\pi}}\,
e^{-(z+\beta s)^2/2}\,e^{\beta^2s^2/2}
=e^{\beta^2s^2/2}.
$$

At small $q$, the spread raises the failure fraction, because short-lived chips add more failures than long-lived chips remove. To restore the original $F$, $q$ must fall by $e^{-\beta^2s^2/2}$. Since $q\propto V^{n\beta}$, the voltage is multiplied by

$$
\exp\left(-\frac{\beta^2s^2}{2n\beta}\right)
=\exp\left(-\frac{\beta s^2}{2n}\right).
$$

For a rough estimate, neglect any change of $\beta$ and $n$ with thickness. Let the standard deviation of thickness be 0.04 nm and let lifetime change by a decade per 0.2 nm. Then $s=\ln10\times0.04/0.2=0.461$. The exponent is $-1.4\times0.461^2/88=-0.0034$, and $V_{\max}$ falls by 5.8 mV. A numerical average over $z$, solved for the voltage, left the area exponent unchanged at both $F=10^{-4}$ and $F=0.3$, to one part in $10^6$. For a real thickness spread, holding $\beta$ fixed understates the effect: thinner chips also have a smaller slope, and the change is multiplied by $\ln(t/\eta)\approx-11.5$. If $\beta$ is proportional to thickness, so that it varies by 2 % per standard deviation, the shift becomes about 13 mV and the area exponent at $F=10^{-4}$ grows in magnitude by about 2 %.

### 11. When the voltage exponent is not constant

Let $\eta(V)$ be any decreasing function of voltage, with constant $\beta$. The condition for $V_{\max}$ is

$$
\ln\frac{A}{A_0}+\beta\ln\frac{t}{\eta(V)}=\ln h .
$$

Differentiate at fixed $t$ and $h$. Since $d\ln\eta=-n(V)\,d\ln V$,

$$
d\ln A+\beta n(V)\,d\ln V=0,
\qquad
\frac{d\ln V_{\max}}{d\ln A}=-\frac{1}{\beta n(V_{\max})}.
$$

The area law survives locally, with the exponent taken at the operating voltage. It is a single power over a range of areas only if $n$ is constant over the corresponding range of voltages.

An exponential voltage law provides a definite alternative:

$$
\eta(V)=\eta_0e^{-\gamma(V-V_0)},\qquad n(V)=\gamma V .
$$

Choose $\gamma=n/V_0=14.67$ V⁻¹, so that both laws have the same value and slope at 3.0 V. Setting $H=h$ requires $\eta=t(A/A_0h)^{1/\beta}$. Taking logarithms and solving for $V$,

$$
V_{\max}=V_0-\frac{1}{\gamma}
\left[\ln\frac{t}{\eta_0}
+\frac{1}{\beta}\ln\frac{A}{A_0h}\right].
$$

The bracket equals $12.662+16.118/1.4=24.175$. Hence $V_{\max}=3.0-24.175/14.67=1.35$ V, which is 0.38 V below the power-law result. Here each decade of area subtracts a fixed voltage, $\ln10/(\gamma\beta)=112$ mV, instead of a fixed percentage. The local area exponent at 1.35 V is $-0.0360$, more than twice as large in magnitude as before.

The sign of the difference follows from the inequality $-\ln x\ge1-x$. With $x=V/V_0$,

$$
n\ln\frac{V_0}{V}\ge n\left(1-\frac{V}{V_0}\right)=\gamma(V_0-V).
$$

The left side is the logarithmic gain in lifetime under the power law, and the right side is the gain under the exponential law. Data confined to a narrow range near 3 V cannot readily distinguish the two, but the extrapolation depends strongly on the choice.

A voltage-dependent $\beta$ also changes the exponent. Differentiating the same condition with $\beta=\beta(V)$ adds one term:

$$
\frac{d\ln V_{\max}}{d\ln A}
=-\frac{1}{n\beta+V\beta'(V)\ln(t/\eta)} .
$$

The logarithm is $-11.5$ in the example, since $\ln(t/\eta)=\ln(hA_0/A)/\beta$. The simple exponent therefore requires $|V\beta'|\times11.5\ll n\beta$.

### 12. A second population of early failures

Defects left by processing can produce breakdowns that the ordinary wear-out distribution does not contain. Suppose they form an independent second cause of failure, with a smaller slope $\beta_e<\beta$ and the same voltage acceleration. Survival probabilities multiply, so the hazards add:

$$
H=\frac{A}{A_0}\,g(x),\qquad
g(x)=x^\beta+c\,x^{\beta_e},\qquad x=\frac{t}{\eta(V)} .
$$

At fixed $H$ and $t$, the differential is $d\ln A+d\ln g=0$, with $d\ln x=n\,d\ln V$. Therefore

$$
\frac{d\ln V_{\max}}{d\ln A}=-\frac{1}{n\bar\beta},
\qquad
\bar\beta=\frac{d\ln g}{d\ln x}
=\frac{\beta x^\beta+\beta_e c\,x^{\beta_e}}
{x^\beta+c\,x^{\beta_e}} .
$$

The effective slope $\bar\beta$ is the mean of the two slopes, weighted by their hazards. As $x$ becomes small, the ratio of the second hazard to the first, $c\,x^{\beta_e-\beta}$, grows without limit. A large area and a small permitted fraction both push the projection into this region.

For illustration, take $\beta_e=0.5$ and $c=10^{-4}$. At the 63.2 % lifetime, a test capacitor then has an early-failure hazard of only $10^{-4}$. The chance that such a cause has acted in at least one of 50 capacitors by that time is $1-e^{-0.005}=0.005$, so an ordinary test would almost certainly miss it.

The product nevertheless requires $g(x)=hA_0/A=1.0\times10^{-7}$. The numerical solution is $V_{\max}=1.641$ V, 91 mV below the value without early failures. There $x\approx9.3\times10^{-7}$, and the two terms of $g$ are about $3.6\times10^{-9}$ and $9.6\times10^{-8}$. The second supplies 96 % of the hazard. The weighted slope is $\bar\beta=0.53$, and the area exponent becomes $-0.043$ instead of $-0.016$.

### 13. Very small devices

The Weibull form assumed a small fraction of defective cells at breakdown. A device with few columns must wait until a larger fraction is defective. To find the change in exponent, write $y=\lambda^m$ and start from $h=-N\ln(1-y)$. At fixed $h$ and $t$, three logarithmic derivatives are needed:

$$
\frac{d\ln[-\ln(1-y)]}{d\ln y}
=\frac{y}{-(1-y)\ln(1-y)},
\qquad
\frac{d\ln y}{d\ln\lambda}=m,
\qquad
\frac{d\ln\lambda}{d\ln(t/\tau)}
=\frac{\alpha u}{e^u-1}.
$$

The last uses $d\lambda/du=e^{-u}$ and $du/d\ln(t/\tau)=\alpha u$. Their product replaces $\beta=m\alpha$ in the area exponent.

Consider a square of side 10 nm with 1 nm cells, so that $N=100$, and again take $m=2$, $\alpha=0.7$. At $F=0.5$, $h=0.693$ and $y=1-e^{-0.00693}=0.00691$. Hence $\lambda=0.0831$ and $u=0.0868$. The first derivative is 1.0035, while $u/(e^u-1)=0.9572$. The effective slope is $1.4\times1.0035\times0.9572=1.345$, and the exponent is $-1/(44\times1.345)=-0.0169$. Numerical differentiation of the solved voltage gives the same value. Its magnitude is 4 % above the Weibull result. The product area in the example has $10^{13}$ columns, and there this correction is negligible.

### 14. Errors in the input data

The logarithmic form of the result shows how measured parameters affect the projection:

$$
\ln\frac{V_{\max}}{V_0}
=-\frac{1}{n}\left[\ln\frac{t}{\eta_0}
+\frac{1}{\beta}\ln\frac{A}{A_0h}\right]
=-\frac{24.175}{n}.
$$

The final number applies to $\beta=1.4$ and the example's other data. With $\eta_0$ at 3.0 V held fixed, changing $n$ to 40 gives 1.64 V, and changing it to 48 gives 1.81 V. With $n=44$ instead, changing $\beta$ to 1.3 gives 1.70 V, and changing it to 1.5 gives 1.76 V. A smaller value of either parameter lowers the permissible voltage here, because the bracket is positive and both logarithms in it are positive.

Series resistance causes a different error. Suppose the tunnelling current density during stress is roughly 50 A/cm², a high value for 2.0 nm and closer to that of a slightly thinner oxide. The test capacitor then draws $50\times10^{-4}=0.005$ A, and 5 Ω in series takes up 25 mV. The measured lifetime really belongs to 2.975 V. If $n$ and $\beta$ are known independently and held fixed, $V_{\max}$ is proportional to $V_0$ at fixed $\eta_0$, and the projection falls by $1.732\times0.025/3.0=0.014$ V. If $n$ is instead fitted to the same uncorrected tests, it is in error as well, because the voltage drop changes with the stress voltage. The uncorrected fit underestimates $n$, and correcting it raises the projection. In this example the total shift changes sign once the current rises about as fast as $V^3$, and tunnelling currents near 3 V rise much faster than that. For a current proportional to $V^8$, a fitted $n=44$ corresponds to a true value near 46.8, and the corrected $V_{\max}$ is about 0.04 V higher, not lower.

Temperature enters through $\eta_0$, with $V_{\max}\propto\eta_0^{1/n}$. Let the product run at 358 K instead of 398 K, and assume an Arrhenius law with a rough activation energy of 0.6 eV. If $n$ and $\beta$ do not change, lifetime rises by

$$
\exp\left[\frac{0.6\ \text{eV}}{k_B}
\left(\frac{1}{358\ \text{K}}-\frac{1}{398\ \text{K}}\right)\right]=7.06 ,
$$

where $k_B$ is Boltzmann's constant. The permissible voltage rises by the factor $7.06^{1/44}=1.045$, or 79 mV.

### 15. The model beside a real gate oxide

The chosen slope, voltage exponent and test conditions are of the size associated with SiO₂ near 2 nm, but they are not data for a particular process. Logic circuits with such oxides have used supplies of very roughly 1.2 to 1.5 V, below the model's 1.73 V. The latter corresponds to a voltage per thickness of 8.7 MV/cm; the actual oxide field also depends on the flat-band voltage and on the potential drops in the silicon and the gate. Tunnelling is a separate constraint. At a rough 1 A/cm² in use, 0.1 cm² of gate carries 0.1 A and dissipates 0.17 W, even if the breakdown requirement is met. This current density is on the high side for 2.0 nm; it changes by roughly a decade per 0.2 nm of thickness, so the power is only an order-of-magnitude figure.

Two assumptions that a short test at high voltage on a few capacitors cannot secure are a constant $n$ down to the operating voltage and a single failure population. In the cases calculated here, replacing the first by the exponential law lowers the result by 0.38 V, and adding the early-failure tail lowers it by 0.09 V. Real products may also continue to function after a weak first breakdown, in which case the criterion used here is stricter than circuit failure. The factor 0.963 per decade of area can serve as a design rule when $n=44$ and $\beta=1.4$ have been established for the voltages and failure fractions concerned, and breakdowns are independent and uniform over the area. The numerical output below gives the values for each variant.

## Computed values

```
Oxide thickness: 2 nm
Temperature: 398 K
Weibull slope beta: 1.4
Voltage exponent n: 44
Stress voltage V0: 3 V
63.2 % lifetime eta0 at V0: 1000 s
Test area A0: 0.0001 cm^2
Chip gate area: 0.1 cm^2
Target failure fraction: 0.0001
Target lifetime (10 years): 3.1558e+08 s
h = -ln(1-F): 0.000100005
Area exponent -1/(n beta): -0.016234
Area exponent, cell model: -0.016234
V_max, test area: 1.9373 V
V_max, chip: 1.7318 V
V_max, chip, cell model: 1.7318 V
V_max ratio chip/test: 0.8939
V_max factor per decade of area: 0.9633
Chip V_max / thickness: 8.66 MV/cm
Chip failure fraction at test-area V_max: 0.0952
Same, cell model: 0.0952
Chip time to target F at that voltage: 0.0720 years
Lifetime shrink factor: 138.9
Monte Carlo ln-lifetime shift, area x16: 1.996
Weibull ln-lifetime shift, area x16: 1.980
Monte Carlo Weibull slope (m=2, alpha=0.7): 1.397
Exponent, 10 nm x 10 nm device, F=0.5: -0.016900
Exponential law gamma: 14.667 1/V
Exponential law: chip V_max: 1.3517 V
Exponential law: local area exponent: -0.036030
Exponential law: shift per decade: -112.1 mV
Chip V_max if beta=1.3: 1.6973 V
Chip V_max if beta=1.5: 1.7623 V
Chip V_max if n=40: 1.6392 V
Chip V_max if n=48: 1.8130 V
Tail slope: 0.5
Tail hazard of test device at eta0: 0.0001
Chance that 50 test devices show the tail: 0.0050
With tail: chip V_max: 1.6408 V
With tail: hazard-weighted slope: 0.532
With tail: local area exponent: -0.04269
Thickness spread (rough): 0.04 nm
Thickness per lifetime decade (rough): 0.2 nm
Lognormal width s: 0.461
V_max shift, thickness spread: -5.8 mV
Activation energy (rough): 0.6 eV
Cooler use temperature: 358 K
Lifetime factor when cooler: 7.06
V_max shift when cooler: 78.7 mV
Tunnel current density in stress (rough): 50 A/cm^2
Series resistance in stress test: 5 ohm
Voltage drop in stress test: 25.0 mV
V_max shift, series drop: -14.4 mV
Tunnel current density in use (rough): 1 A/cm^2
Chip gate leakage in use: 0.10 A
Chip leakage power in use: 0.17 W
```
